# Discrete Polarization Forces: Jacobian Symmetry and Energy Dissipation

**Q:** I want to simulate polarization in a layered ferroelectric. I have a continuum force, and I can replace each derivative by a centred difference. Why bother with a discrete energy?

**A:** It depends on what you want the computed motion to inherit. Let us fix a model in which the question can be settled.

Let $P(x)$ be one polarization component, parallel to the layers, varying only along the growth axis $x$. Then $\nabla\cdot\mathbf P=0$, so there is no bound charge in the interior, and I take no depolarizing field and no applied field. In Landau mean-field theory the energy per area is

$$F=\int\left[\tfrac12 a(x)P^2+\tfrac14 bP^4+\tfrac12 G(x)P'^2\right]dx,$$

with $b>0$ and $G>0$. Varying $P$ and integrating by parts over one period gives $\delta F=-\int f\,\delta P\,dx$, where

$$f=-aP-bP^3+(GP')'.$$

This force has the unit of an electric field. The overdamped motion is $\partial_tP=Lf$, with a constant $L>0$.

Now use a periodic grid of $N\ge3$ cells and spacing $h$. One discrete energy is

$$F_h=h\sum_i\left[\tfrac12a_iP_i^2+\tfrac14bP_i^4\right]+\sum_i\frac{G_{i+1/2}}{2h}(P_{i+1}-P_i)^2,$$

with $G_{i+1/2}=(G_i+G_{i+1})/2$. The single $1/h$ in the last sum is the $1/h^2$ of the squared slope times the cell length $h$.

**Q:** What force does that energy give?

**A:** The discrete counterpart of $\delta F=-\int f\,\delta P\,dx$ is $\delta F_h=-h\sum_if_i\,\delta P_i$, so

$$f_i=-\frac1h\frac{\partial F_h}{\partial P_i}.$$

In the gradient sum, $P_i$ appears in two links. The right link contributes $-G_{i+1/2}(P_{i+1}-P_i)/h$ to $\partial F_h/\partial P_i$, and the left link contributes $+G_{i-1/2}(P_i-P_{i-1})/h$. Multiplication by $-1/h$ gives

$$f_i=-a_iP_i-bP_i^3+\frac{G_{i+1/2}(P_{i+1}-P_i)-G_{i-1/2}(P_i-P_{i-1})}{h^2}.$$

This is a difference of fluxes $GP'$ evaluated on the links.

**Q:** And what do I gain from it?

**A:** Two properties. First, the linearized force is symmetric:

$$J_{ij}=\frac{\partial f_i}{\partial P_j}=-\frac1h\frac{\partial^2F_h}{\partial P_j\partial P_i}=J_{ji},$$

because mixed second derivatives of a smooth function commute. The argument does not use the form of $F_h$, so it holds for any twice continuously differentiable discrete energy.

Second, if $dP_i/dt=Lf_i$ in continuous time, the chain rule gives

$$\frac{dF_h}{dt}=\sum_i\frac{\partial F_h}{\partial P_i}\frac{dP_i}{dt}=\sum_i(-hf_i)(Lf_i)=-Lh\sum_if_i^2\le0.$$

This is an equality at finite $h$, with no truncation error. Integrated over time, it says that the energy lost equals $Lh\int\sum_if_i^2\,dt$.

**Q:** My version starts from the same continuum force. I write $(GP')'=GP''+G'P'$ and centre everything. That is second-order accurate. Surely it is the same thing up to rounding?

**A:** It is not the same at finite $h$. Your force is

$$\tilde f_i=-a_iP_i-bP_i^3+G_i\frac{P_{i+1}-2P_i+P_{i-1}}{h^2}+\frac{G_{i+1}-G_{i-1}}{2h}\,\frac{P_{i+1}-P_{i-1}}{2h}.$$

Compare the coefficients of $P_{i+1}$, each multiplied by $h^2$. The first force has $(G_i+G_{i+1})/2$, and yours has $G_i+(G_{i+1}-G_{i-1})/4$. Their difference is

$$\frac{2G_i+2G_{i+1}-4G_i-G_{i+1}+G_{i-1}}4=\frac{G_{i+1}-2G_i+G_{i-1}}4.$$

For $P_{i-1}$ the coefficients are $(G_i+G_{i-1})/2$ and $G_i-(G_{i+1}-G_{i-1})/4$, and the difference is the same. In both schemes the gradient part of the $P_i$ coefficient is minus the sum of the two neighbour coefficients, since a constant $P$ has no gradient force. With $\delta^2u_i=u_{i+1}-2u_i+u_{i-1}$, therefore,

$$f_i-\tilde f_i=\frac{\delta^2G_i\,\delta^2P_i}{4h^2}.$$

For smooth functions $\delta^2u\approx h^2u''$, so the difference is about $h^2G''P''/4$. Your centred differences have errors of order $h^2$, and the energy-based force differs from yours by the same order. Both are second-order accurate, and for uniform $G$ they coincide.

**Q:** Then why should so small a difference spoil the symmetry?

**A:** Symmetry compares two different rows of the Jacobian, and your rows use different local expansions of the same link. From $\tilde f$,

$$h^2\tilde J_{i,i+1}=G_i+\tfrac14(G_{i+1}-G_{i-1}),$$
$$h^2\tilde J_{i+1,i}=G_{i+1}-\tfrac14(G_{i+2}-G_i).$$

Subtract and collect terms:

$$A_i\equiv\tilde J_{i,i+1}-\tilde J_{i+1,i}=\frac{G_{i+2}-3G_{i+1}+3G_i-G_{i-1}}{4h^2}.$$

The numerator is a third difference. It vanishes for all $i$ only if $G_i$ is a quadratic polynomial in $i$, and a periodic quadratic is constant. On this ring your Jacobian is therefore symmetric only for uniform $G$. For smooth $G$ the third difference is about $h^3G'''$, so $A_i\approx hG'''/4$, which fades on refinement.

**Q:** A non-symmetric matrix is an algebraic blemish. Is anything physical wrong?

**A:** The force does net work around a closed loop of polarization states. Hold all cells fixed except $i$ and $i+1$. Raise $P_i$ by $u$, raise $P_{i+1}$ by $u$, then lower $P_i$ and lower $P_{i+1}$ by the same amount.

The component $\tilde f_i$ acts on the first and third sides. At equal $P_i$ its value on the third side is larger by $\tilde J_{i,i+1}u$, and that side is traversed backwards. The pair contributes $-\tilde J_{i,i+1}u^2$. The component $\tilde f_{i+1}$ acts on the second side, where $P_i$ is larger by $u$, and backwards on the fourth. That pair contributes $+\tilde J_{i+1,i}u^2$. The on-site terms cancel within each pair. With the cell length $h$,

$$W=h\oint\sum_j\tilde f_j\,dP_j=-hu^2A_i.$$

A force with a potential gives zero, as $f$ does. If $A_i\ne0$, then $\tilde f$ is not minus the gradient of any energy, with the same factor $1/h$ in every cell. Reversing the loop reverses the sign of $W$, so one direction extracts work at each circuit.

**Q:** You slipped in "the same factor in every cell". Could unequal factors rescue my scheme?

**A:** Sometimes. Unequal factors are natural on a non-uniform grid: with $f_i=-V_i^{-1}\partial F_h/\partial P_i$ for cell lengths $V_i$, the symmetric matrix is $V_iJ_{ij}$, not $J_{ij}$.

So look for positive constants $w_i$ such that $w_i\tilde J_{ij}$ is symmetric:

$$w_i\tilde J_{i,i+1}=w_{i+1}\tilde J_{i+1,i}.$$

If all neighbour couplings are positive, this fixes $w_2$ from $w_1$, then $w_3$, and so on. On an open chain nothing more is required. On a ring one must return to $w_1$. Multiplying the conditions around the ring cancels all the weights and leaves

$$\prod_i\tilde J_{i,i+1}=\prod_i\tilde J_{i+1,i}.$$

When this holds, $w_i\tilde f_i=-h^{-1}\partial\tilde F/\partial P_i$ for some function $\tilde F$, and your flow obeys $d\tilde F/dt=-Lh\sum_iw_i\tilde f_i^2\le0$. That is a genuine dissipation law, but for $\tilde F$, not for the $F_h$ you meant to minimize.

A stack of two equal layers with $G$ in the ratio $1:3$ satisfies the condition. For twelve cells the weights run from 0.5 to 1. Mirror symmetry is the reason: reflection turns the right-going product into the left-going one.

**Q:** And a stack without mirror symmetry?

**A:** Take three layers, each at least two cells thick, with $G$ in the ratio $1:2:3$. Away from interfaces the right and left couplings of a cell are equal. The two cells at each interface contribute these ratios of right to left coupling:

$$1\to2:\quad\frac{1.25}{0.75}\,\frac{2.25}{1.75}=2.143,$$
$$2\to3:\quad\frac{2.25}{1.75}\,\frac{3.25}{2.75}=1.519,$$
$$3\to1:\quad\frac{2.5}{3.5}\,\frac{0.5}{1.5}=0.238.$$

Their product is 0.775, with logarithm $-0.255$. It is not 1, so no constant site weights restore symmetry. This does not exclude every conceivable decreasing function of the state. It excludes an energy whose gradient, with constant weights on the cells, is your force.

**Q:** I still care about $F_h$ itself. Can you show that it rises, and not merely that your proof of its fall no longer applies?

**A:** Along your flow the chain rule gives

$$\frac{dF_h}{dt}=-Lh\sum_if_i\tilde f_i,$$

which has no fixed sign. To force a rise, start at a strict local minimum $P^*$ of $F_h$. There $f=0$. If $\tilde f(P^*)\ne0$, your flow leaves $P^*$, and every nearby state has higher $F_h$. The energy must increase.

The initial rise follows from two expansions. Let $H_{ij}=-J_{ij}(P^*)$, so that the second derivatives of $F_h$ are $hH_{ij}$. To leading order in time the displacement is $\delta P_i=Lt\tilde f_i(P^*)$. The linear term in the energy vanishes at a minimum, leaving

$$F_h(t)-F_h(P^*)\approx\frac h2\,\delta P^{\mathsf T}H\,\delta P=\frac h2L^2t^2\,\tilde f^{\mathsf T}H\tilde f.$$

It is positive when $H$ is positive definite.

**Q:** Put numbers on it. Which material is this?

**A:** The first layer borrows rough room-temperature values from PbTiO$_3$: bulk polarization $P_0=70\ \mu$C/cm$^2$, susceptibility $\chi=70$ and $G=10^{-10}$ J m$^3$/C$^2$. Uniform equilibrium requires $b=-a/P_0^2$. The curvature there is $a+3bP_0^2=-2a$, which must equal $1/(\varepsilon_0\chi)$. Hence $a=-1/(2\varepsilon_0\chi)=-8.07\times10^8$ J m/C$^2$ and $b=1.65\times10^9$ J m$^5$/C$^4$.

This quartic energy matches only the polarization and the susceptibility. With $b>0$ its transition is continuous, whereas that of PbTiO$_3$ is first order, so its switching field and temperature dependence are not predictions for the real material.

The other two layers stand for weaker alloys. Their $a$ is multiplied by 0.6 and 0.2, and their $G$ by 2 and 3, with the same $b$. These contrasts are chosen, and are deliberately strong. Each layer has four cells of 0.4 nm, so the period is 4.8 nm. A chosen relaxation time of 1 ps for the uniform first layer sets $L=1/(2|a|\times1\ \text{ps})=6.20\times10^{-10}$ C$^2$/(J m ps).

At the minimum, the polarization ranges from 41.4 to 68.5 $\mu$C/cm$^2$ and $F_h=-202.3$ mJ/m$^2$. The smallest eigenvalue of $H$ is $8.66\times10^8$ J m/C$^2$, so the minimum is strict.

**Q:** What does my force do at that minimum?

**A:** It should vanish, but it does not. In cell 1, whose left neighbour is cell 12 of the third layer,

$$\delta^2G_1=(1-2+3)\times10^{-10}=2\times10^{-10}\ \text{J m}^3/\text{C}^2,$$
$$\delta^2P_1=67.49-2(60.30)+46.67=-6.44\ \mu\text{C/cm}^2.$$

In SI units the second number is $-0.0644$ C/m$^2$. Since $f_1=0$,

$$\tilde f_1=-\frac{(2\times10^{-10})(-0.0644)}{4(0.4\times10^{-9})^2}=2.0\times10^7\ \text{V/m},$$

or 0.20 MV/cm. In cell 12 the spurious field is 0.30 MV/cm. The field at which a uniform first layer would lose its metastable state in this model is 2.17 MV/cm, so the largest spurious field is about 14% of it. Cells whose two neighbours share their own $G$ feel none, because there $\delta^2G=0$.

Your flow then raises $F_h$ by 0.0022 mJ/m$^2$ after 0.1 ps, 0.063 after 1 ps and 0.189 after 10 ps. It is still 0.189 mJ/m$^2$ above the minimum at 200 ps. The flow has settled in a false equilibrium, where $\tilde f=0$ but $f\ne0$. At 0.001 ps the quadratic formula gives $2.81\times10^{-7}$ mJ/m$^2$, and the integrated flow gives $2.80\times10^{-7}$.

**Q:** A rise of 0.189 against 202 is under 0.1 percent. Are you making too much of it?

**A:** The energy is a forgiving measure, because it is quadratic in the displacement. The polarization in cell 12 moves from 46.67 to 48.27 $\mu$C/cm$^2$, a change of 3.4% relative to the correct value for this grid.

The closed-loop work is also not tiny. For $i=12$ and $i+1=1$, the third difference is $(1-3+9-3)\times10^{-10}=4\times10^{-10}$ J m$^3$/C$^2$. Dividing by $4h^2=6.4\times10^{-19}$ m$^2$ gives $A_{12}=6.25\times10^8$ J m/C$^2$. For a loop of side 10 $\mu$C/cm$^2$, or 0.1 C/m$^2$,

$$W=-(0.4\times10^{-9})(0.1)^2(6.25\times10^8)=-2.5\times10^{-3}\ \text{J/m}^2,$$

which is $-2.5$ mJ/m$^2$. The energy-based force gives zero to rounding.

**Q:** My energy usually goes down in a run. Would I notice any of this?

**A:** A net fall in energy would not reveal it. Start both flows from the same two-domain cosine, $P_i=70\cos[2\pi(i-1)/12+0.3]\ \mu$C/cm$^2$ for cells $i=1,\dots,12$, and run for 20 ps. The energy drops depend strongly on the chosen phase, here 0.3. With the energy-based force, $F_h$ falls by 133.025 mJ/m$^2$, and $Lh\int\sum_if_i^2\,dt$ is also 133.025. With yours, $F_h$ rises during part of the run but falls by 125.308 mJ/m$^2$ overall, while $Lh\int\sum_i\tilde f_i^2\,dt$ is 124.771. The account fails to close by 0.536 mJ/m$^2$, or 0.43% of the drop.

The two drops themselves differ by 7.7 mJ/m$^2$, far more than the 0.189 between the false equilibrium and the minimum. Neither run has reached its single-domain equilibrium after 20 ps: both still contain regions of opposite polarization.

**Q:** Can I just refine the grid?

**A:** For smooth coefficients, yes. The spurious force is of order $h^2$. Linearizing $\tilde f(P^*+\delta P)=0$ gives $\delta P\approx-\tilde J^{-1}\tilde f(P^*)$, also of order $h^2$ if the inverse stays bounded. The excess energy is quadratic in this smooth shift, hence of order $h^4$.

I tested this with the period held at 4.8 nm and, with $\theta=2\pi x/(4.8\ \text{nm})$, the profiles $a=a_1(0.6+0.4\cos\theta)$ and $G=2G_1(1+0.5\sin\theta+0.2\sin2\theta)$. Here $a_1,G_1$ are the first-layer values. From 48 to 96 cells the shift falls by a factor 3.98 and the excess energy by 15.8, close to 4 and 16. The fault fades, but it is present at each of these spacings.

An abrupt interface is different. Let $G$ jump from $g$ to $g'$, with $\Delta=g'-g$, and let $h\to0$ on solutions of $f=0$. The flux $q=GP'$ is then continuous, so the slopes left of, on and right of the interface link are $q/g$, $2q/(g+g')$ and $q/g'$. The two interface cells have $\delta^2G=+\Delta$ and $-\Delta$. Summing $h(f-\tilde f)$ over them gives

$$\frac\Delta4\left[\frac{4q}{g+g'}-\frac qg-\frac q{g'}\right]=-\frac{\Delta^3q}{4gg'(g+g')}.$$

No power of $h$ remains. Your scheme retains a false source at the interface however fine the grid. This limit does not describe the 0.4 nm grid above, where the flux changes appreciably from cell to cell.

**Q:** Suppose I adopt your force. Is my code then guaranteed to dissipate?

**A:** Not yet, because the law was proved in continuous time. Take an explicit Euler step $\Delta t$ near the minimum. A mode with eigenvalue $\lambda$ of $H$ and amplitude $\epsilon$ is multiplied by $1-L\Delta t\lambda$, so to quadratic order

$$\Delta F_h=\frac h2\lambda\epsilon^2\left[(1-L\Delta t\lambda)^2-1\right].$$

This is negative only for $0<\Delta t<2/(L\lambda)$. The stiffest mode has $\lambda=7.545\times10^9$ J m/C$^2$, which gives a limit of 0.428 ps. At $\Delta t=1$ ps and $\epsilon=0.1\ \mu$C/cm$^2$, the energy rises by 0.019 mJ/m$^2$, although the force is a gradient.

A remedy is to average the force along the straight segment between old and new states:

$$P_i^{n+1}-P_i^n=L\Delta t\,\bar f_i,$$
$$\bar f_i=\int_0^1f_i\left(P^n+s(P^{n+1}-P^n)\right)ds.$$

Integrating the derivative of $F_h$ along that segment gives

$$F_h^{n+1}-F_h^n=-h\sum_i\bar f_i(P_i^{n+1}-P_i^n)=-Lh\Delta t\sum_i\bar f_i^2\le0.$$

For this quartic energy $f$ is cubic in $s$, so two Gauss points integrate it exactly. The equation is implicit: the law holds for a solved step, up to the solver's residual, and does not single out one solution when $\Delta t$ is large (from the cosine state a 100 ps step has at least three, with energy drops between about 26 and 70 mJ/m$^2$). From the cosine state, a 1 ps step lowers $F_h$ by 106.8 mJ/m$^2$.

**Q:** Would a real superlattice care about any of these numbers?

**A:** The model omits an elastic energy far larger than the 0.189 mJ/m$^2$ error, and other effects that are not negligible, as rough estimates on the same profile show. With strain $0.09\,P^2$ ($P$ in C/m$^2$) and modulus 100 GPa, forcing the layers to share one in-plane length costs about 21 mJ/m$^2$ at fixed polarization, some 11% of $|F_h|$, and about 13 mJ/m$^2$ once the polarization adjusts. The model in effect lets each layer strain freely, which a coherent film does not allow, so this is a correction to include. A $1^\circ$ tilt of $\mathbf P$ towards the growth axis would make the electric field differ by about 0.8 MV/cm between the most and least polarized cells, for a background permittivity of 7. With the strain gradient of freely strained layers, a flexoelectric coefficient of 1 V gives a field of up to about 0.3 MV/cm, directed along the growth axis. Heating from 300 to 350 K, with a Curie temperature near 750 K for the first layer and the same rise of $a$ in every layer, lowers the mean polarization from 54 to 49 $\mu$C/cm$^2$ in this quartic model, which exaggerates the temperature dependence of PbTiO$_3$. In the harmonic approximation, thermal fluctuations of an isolated one-cell-wide column at 300 K are 16 to 17 $\mu$C/cm$^2$. That is too large for the approximation to be reliable: the uniform barrier per cell, $a^2h^3/4b$, is only about 1.5, 0.55 and 0.06 times the thermal energy in the three layers, and the true fluctuations of such a column are larger. Lateral coupling, absent here, would reduce them. Real films can also switch by nucleation and wall motion, well below the uniform-switching field used above for scale.

These omissions limit the model's predictions for a material. They do not excuse the discretization error, which breaks the energy law of the model actually being solved. If an added effect has a smooth energy with no explicit time dependence, put it into $F_h$ and differentiate the sum: the symmetry and dissipation proofs then carry over unchanged. The remaining values are in the numerical output.

## Numbers as computed

```
Input: bulk P 70 uC/cm2, susceptibility 70
a of layer 1: -8.0672e+08 J m/C2;  b: 1.6464e+09 J m5/C4
G of layer 1: 1.0e-10 J m3/C2;  spacing 0.4 nm
Factors of a: (1.0, 0.6, 0.2);  of G: (1.0, 2.0, 3.0)
Cells 12, period 4.8 nm, relaxation time 1.0 ps
L = 6.1979e-10 C2/(J m ps)
Wall half-width, layer 1: 0.498 nm
Uniform switching field, layer 1: 2.174 MV/cm
Layer 1 P at energy minimum: 60.30 67.49 68.54 65.96 uC/cm2
Layer 1 P at false equilibrium: 61.89 67.91 68.75 66.46 uC/cm2
Layer 1 spurious field at minimum: 0.20 0.00 -0.00 0.09 MV/cm
Layer 2 P at energy minimum: 57.87 54.91 52.49 48.80 uC/cm2
Layer 2 P at false equilibrium: 58.33 55.17 52.76 49.27 uC/cm2
Layer 2 spurious field at minimum: 0.08 -0.00 0.00 0.03 MV/cm
Layer 3 P at energy minimum: 42.98 41.41 42.50 46.67 uC/cm2
Layer 3 P at false equilibrium: 43.60 42.06 43.44 48.27 uC/cm2
Layer 3 spurious field at minimum: 0.07 -0.00 0.00 0.30 MV/cm
Minimum energy: -202.3369 mJ/m2
Smallest, largest stiffness: 8.662e+08, 7.545e+09 J m/C2
Largest Jacobian asymmetry, direct: 6.2500e+08 J m/C2
Largest asymmetry, energy-based: 0.0e+00 J m/C2
Loop side 10 uC/cm2, cells 12 and 1
Loop work, direct: -2.5000 mJ/m2
Loop work, energy-based: 1.9e-15 mJ/m2
Log coupling-product ratio, three layers: -0.2546
Log coupling-product ratio, two layers: -1.1e-16
Two-layer weights, smallest and largest: 0.5000, 1.0000
Direct flow from minimum, t = 0.001 ps: rise 2.8015e-07 mJ/m2
Direct flow from minimum, t = 0.1 ps: rise 2.2136e-03 mJ/m2
Direct flow from minimum, t = 1 ps: rise 6.2596e-02 mJ/m2
Direct flow from minimum, t = 10 ps: rise 1.8851e-01 mJ/m2
Direct flow from minimum, t = 200 ps: rise 1.8924e-01 mJ/m2
Early-time formula at 0.001 ps: 2.8087e-07 mJ/m2
Energy rate at 0.1 ps: 3.9359e-02 mJ/(m2 ps)
Two-domain start, 20 ps, energy-based drop: 133.02503 mJ/m2
  its integral of L h sum f^2: 133.02503 mJ/m2
Same start, direct drop: 125.30766 mJ/m2
  its integral of L h sum f^2: 124.77132 mJ/m2
Smooth grading, force error ratios on halving h: 4.00 4.00
Smooth excess energy, 24/48/96 cells: 1.972e-04 1.290e-05 8.157e-07 mJ/m2
Last halving: excess ratio 15.82, shift ratio 3.98
Euler step limit: 0.4277 ps;  mode amplitude 0.1 uC/cm2
Euler energy change at half limit: -1.509e-03 mJ/m2
Euler energy change at 1.0 ps: 1.889e-02 mJ/m2
Averaged-force first step, 1.0 ps: drop 106.7748 mJ/m2
Rough inputs: Q 0.09 m4/C2, modulus 100 GPa, eps_b 7, flexo 1 V
Neglected coherency strain energy: 21.333 mJ/m2
Neglected field of a 1 degree tilt: 0.764 MV/cm
Neglected flexoelectric field: 0.267 MV/cm
Thermal rms P, isolated column, 300 K: 16.1 to 17.2 uC/cm2
Mean P at 300 K and 50 K hotter (Curie 750 K): 54.16, 49.04 uC/cm2
```
